# Point-defect content of a dislocation loop under glide and climb: a program that tests the result

```python
"""
Result under test: a closed dislocation loop with Burgers vector b and vector
area A = (1/2) closed integral of r x dl stores N = b.A/Omega point defects
(interstitials minus vacancies), and glide leaves N unchanged.
Omega: volume per atom, or per formula unit (Si-C pair) in a compound.
b: displacement of the +n side of the cut minus that of the -n side.
Lengths are in nm unless a name says otherwise.
The example is a loop in 3C-SiC with rough typical material parameters.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def unit(v):
    return v / np.linalg.norm(v)


# ---------- a non-planar closed loop, sampled at equal parameter steps ----------
n_s = 128
s = 2 * np.pi * np.arange(n_s) / n_s
ds = 2 * np.pi / n_s
wave = np.fft.fftfreq(n_s, 1 / n_s)


def derivative(r):
    """Spectral derivative of a closed curve with respect to its parameter."""
    return np.fft.ifft(1j * wave[:, None] * np.fft.fft(r, axis=0), axis=0).real


def vector_area(r):
    return 0.5 * np.cross(r, derivative(r)).sum(axis=0) * ds


loop = np.stack([10 * np.cos(s) + np.cos(2 * s), 8 * np.sin(s),
                 2 * np.sin(3 * s)], axis=1)
b_dir = unit(np.array([0.2, 0.1, 0.97]))
area_loop = vector_area(loop)

# Test: flux of b through two different spanning surfaces equals b.A
nodes, weights = np.polynomial.legendre.leggauss(12)
rho_nodes, rho_weights = 0.5 * (nodes + 1), 0.5 * weights
tangent = derivative(loop)
surface_fluxes = []
for apex, bump in [(np.array([0., 0., 0.]), np.array([0., 0., 0.])),
                   (np.array([2., -1., 9.]), np.array([3., 1., 5.]))]:
    flux = 0.0
    for rho, w in zip(rho_nodes, rho_weights):
        d_rho = (loop - 2 * rho * apex
                 + (2 * rho - 3 * rho**2) * np.sin(2 * s)[:, None] * bump)
        d_s = (rho * tangent
               + rho**2 * (1 - rho) * 2 * np.cos(2 * s)[:, None] * bump)
        flux += w * ds * (np.cross(d_rho, d_s) @ b_dir).sum()
    surface_fluxes.append(flux)
for flux in surface_fluxes:
    assert abs(flux / (b_dir @ area_loop) - 1) < 1e-9

# Test: the continuous displacement along an atomic row changes by one period
# if the row threads the loop, and by nothing if it passes outside.
# The gradient of the solid-angle part of the displacement is a ring integral.
n_row = 4000
angle = -np.pi / 2 + np.pi * (np.arange(n_row) + 0.5) / n_row
row_position = 10 * np.tan(angle)
row_step = 10 / np.cos(angle)**2 * np.pi / n_row


def row_periods(start):
    total = 0.0
    points = start + row_position[:, None] * b_dir
    for r, dr in zip(loop, tangent * ds):
        gap = points - r
        distance = np.linalg.norm(gap, axis=1)
        total += ((np.cross(dr, gap) @ b_dir) / (4 * np.pi * distance**3)
                  * row_step).sum()
    return total


periods_inside = row_periods(np.array([1., 0.5, 0.]))
periods_outside = row_periods(np.array([22., 3., 0.]))
assert abs(periods_inside - 1) < 1e-4
assert abs(periods_outside) < 1e-4

# Test: non-rigid glide, with velocity in the plane of b and the line, keeps b.A
along_b = (3 + 5 * np.sin(s))[:, None]
along_line = (0.3 * np.cos(s))[:, None]


def glide_velocity(r):
    return along_b * b_dir + along_line * derivative(r)


moved = loop.copy()
n_steps = 200
dt = 1 / n_steps
for _ in range(n_steps):
    k1 = glide_velocity(moved)
    k2 = glide_velocity(moved + 0.5 * dt * k1)
    k3 = glide_velocity(moved + 0.5 * dt * k2)
    k4 = glide_velocity(moved + dt * k3)
    moved = moved + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
glide_change_bA = b_dir @ vector_area(moved) / (b_dir @ area_loop) - 1
glide_change_area = (np.linalg.norm(vector_area(moved))
                     / np.linalg.norm(area_loop) - 1)
assert abs(glide_change_bA) < 1e-7
assert abs(glide_change_area) > 0.01

# Test: for climb, the rate of b.A equals the line integral of b.(v x dl)
climb = (1 + 0.5 * np.cos(s))[:, None] * np.cross(tangent, b_dir)
eps = 1e-3
rate_difference = b_dir @ (vector_area(loop + eps * climb)
                           - vector_area(loop - eps * climb)) / (2 * eps)
rate_integral = (np.cross(climb, tangent) @ b_dir).sum() * ds
assert abs(rate_difference / rate_integral - 1) < 1e-7
assert rate_integral > 1

# ---------- worked example: interstitial loop in 3C-SiC ----------
a = 0.436                  # lattice constant, rough
radius = 10.0              # loop radius on (111)
omega_pair = a**3 / 4      # volume per Si-C pair
normal = unit(np.array([1., 1., 1.]))
b_frank = a / 3 * np.array([1., 1., 1.])
b_perfect = a / 2 * np.array([1., 1., 0.])
b_in_plane = b_perfect - b_frank
assert abs(b_in_plane @ normal) < 1e-12
b_len = np.linalg.norm(b_perfect)
b_hat = b_perfect / b_len
axis_1 = unit(np.cross(normal, b_hat))
axis_2 = np.cross(normal, axis_1)
axis_2_glided = np.cross(b_hat, axis_1)
cos_tilt = normal @ b_hat

circle = radius * (np.cos(s)[:, None] * axis_1 + np.sin(s)[:, None] * axis_2)
glided = circle - (circle @ b_hat)[:, None] * b_hat
area_before = vector_area(circle)
area_after = vector_area(glided)
n_pairs = abs(b_perfect @ area_before) / omega_pair
n_after = abs(b_perfect @ area_after) / omega_pair
n_frank = abs(b_frank @ area_before) / omega_pair
naive_pairs = b_len * np.linalg.norm(area_before) / omega_pair

# Explicit site count in the volume swept when the cut face moves by b
cells = np.arange(-26, 27)
grid = np.stack(np.meshgrid(cells, cells, cells, indexing="ij"),
                axis=-1).reshape(-1, 3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sites = a * np.concatenate([grid + f for f in fcc])
sites = sites[np.linalg.norm(sites, axis=1) < 11.6]
near_111 = sites[np.abs(sites @ normal) < 1.4]
near_110 = sites[np.abs(sites @ b_hat) < 1.4]


def count_sites(base, shift, burgers, plane, e1, e2, half_1, half_2):
    """Sites inside the prism swept by an elliptic cut moved by burgers."""
    height = (base @ plane + shift @ plane) / (burgers @ plane)
    keep = (height >= 0) & (height < 1)
    foot = base[keep] + shift - height[keep][:, None] * burgers
    return int(np.count_nonzero((foot @ e1 / half_1)**2
                                + (foot @ e2 / half_2)**2 < 1))


n_shifts = 200
counts = np.zeros((n_shifts, 2, 3), dtype=int)
carbon_offset = a / 4 * np.ones(3)
for i in range(n_shifts):
    origin = a * rng.random(3)
    for j, shift in enumerate([origin, origin + carbon_offset]):
        counts[i, j, 0] = count_sites(near_111, shift, b_frank, normal,
                                      axis_1, axis_2, radius, radius)
        counts[i, j, 1] = count_sites(near_111, shift, b_perfect, normal,
                                      axis_1, axis_2, radius, radius)
        counts[i, j, 2] = count_sites(near_110, shift, b_perfect, b_hat,
                                      axis_1, axis_2_glided,
                                      radius, radius * cos_tilt)
mean_counts = counts.mean(axis=0)
spread = counts.std(axis=0, ddof=1)
standard_error = spread / np.sqrt(n_shifts)

# Tests: mean counts of Si and of C agree with b.A/Omega in all three states
assert np.all(np.abs(mean_counts - n_pairs) < 5 * standard_error)
assert np.all(standard_error < 1e-3 * n_pairs)
# Glide keeps the site count exactly, for every lattice position
assert np.array_equal(counts[:, :, 1], counts[:, :, 2])
assert abs(n_after / n_pairs - 1) < 1e-10
assert abs(n_frank / n_pairs - 1) < 1e-10
# The product of the lengths of b and A fails for the inclined loop
assert abs(naive_pairs - mean_counts[0, 1]) > 0.1 * n_pairs

# ---------- sheet content and size of neglected effects ----------
loop_density_cm2 = 3e10
dose_cm2 = 1e15
stored_cm2 = loop_density_cm2 * n_pairs
radius_equal = np.sqrt(np.linalg.norm(area_after) / np.pi)
core_pairs = n_pairs * ((1 + 0.5 * b_len / radius_equal)**2 - 1)
temperature = 1873.0       # K, anneal
room_temperature = 300.0   # K
expansion = 5e-6           # 1/K, rough
thermal_error = (1 + expansion * (temperature - room_temperature))**2 - 1

shear_modulus = 190e9      # Pa, rough
poisson = 0.2              # rough
diffusion_cm2_s = 1e-18    # slower species, assumed; extrapolated fits span about 1e-20 to 3e-18
glide_distance = 50.0
R_m, b_m, omega_m3 = radius_equal * 1e-9, b_len * 1e-9, omega_pair * 1e-27
phi = 2 * np.pi * (np.arange(8000) + 0.5) / 8000
log_term = np.log(8 * R_m / b_m)


def ring_energy(R):
    """Rough energy of a circular prismatic loop in J, scalar kernel softened at b.

    With log_term = L this gives a factor L - 2. Non-singular elasticity with
    core width b gives L - 1, so about 0.46 eV per pair instead of 0.37 eV
    and a climb loss about 1.75 times faster.
    """
    distance = np.sqrt(4 * R**2 * np.sin(phi / 2)**2 + b_m**2)
    double_integral = 2 * np.pi * R**2 * (np.cos(phi) / distance).mean() * 2 * np.pi
    return (shear_modulus * b_m**2 / (8 * np.pi * (1 - poisson))
            * double_integral)


step = 1e-3 * R_m
slope_numeric = (ring_energy(R_m + step) - ring_energy(R_m - step)) / (2 * step)
slope_formula = (shear_modulus * b_m**2 / (2 * (1 - poisson))
                 * (log_term - 1))
assert abs(slope_numeric / slope_formula - 1) < 0.01  # thin-core expansion

# Potential of a ring source at the core surface, against the thin-ring formula
inverse_distance = (1 / np.sqrt(4 * R_m**2 * np.sin(phi / 2)**2 + b_m**2)).mean()
assert abs(inverse_distance * np.pi * R_m / log_term - 1) < 0.01

energy_per_pair = slope_formula / (2 * np.pi * R_m * b_m / omega_m3)
energy_per_pair_eV = energy_per_pair / const.e
thermal_energy_eV = const.k * temperature / const.e
# Loss from an isolated loop, if interstitials carry the self-diffusion and the
# other species is much faster. If vacancies carry it, the loss is about ten
# times slower. The loss time and glide speed below rest on the same assumptions
# and scale with the assumed diffusivity.
emission_rate = (4 * np.pi**2 * R_m * diffusion_cm2_s * 1e-4
                 / (omega_m3 * log_term)
                 * np.expm1(energy_per_pair_eV / thermal_energy_eV))
time_one_percent = 0.01 * n_pairs / emission_rate
lowest_speed = glide_distance / time_one_percent

# ---------- output ----------
print("GENERAL TESTS")
print(f"b.A/|b| of non-planar loop, line integral: {b_dir @ area_loop:.6f} nm2")
print(f"same, flux through surface 1: {surface_fluxes[0]:.6f} nm2")
print(f"same, flux through surface 2: {surface_fluxes[1]:.6f} nm2")
print(f"periods on a threading row: {periods_inside:.5f}")
print(f"periods on an outside row: {abs(periods_outside):.5f}")
print(f"non-rigid glide, relative change of b.A: {glide_change_bA:.1e}")
print(f"non-rigid glide, relative change of |A|: {glide_change_area:.4f}")
print(f"climb rate of b.A/|b|, difference: {rate_difference:.4f} nm2 per unit time")
print(f"climb rate of b.A/|b|, integral: {rate_integral:.4f} nm2 per unit time")
print("LOOP IN 3C-SiC")
print(f"lattice constant (rough): {a:.3f} nm")
print(f"loop radius on (111): {radius:.1f} nm")
print(f"volume per Si-C pair: {omega_pair:.6f} nm3")
print(f"|b| of Frank loop: {np.linalg.norm(b_frank):.4f} nm")
print(f"|b| of perfect loop: {b_len:.4f} nm")
print(f"cosine of angle between b and (111) normal: {cos_tilt:.4f}")
print(f"area before glide: {np.linalg.norm(area_before):.2f} nm2")
print(f"area after glide: {np.linalg.norm(area_after):.2f} nm2")
print(f"stored volume |b.A|: {abs(b_perfect @ area_before):.3f} nm3")
print(f"N of Frank loop: {n_frank:.1f} pairs")
print(f"N of perfect loop before glide: {n_pairs:.1f} pairs")
print(f"N of perfect loop after glide: {n_after:.1f} pairs")
print(f"wrong value |b||A|/Omega before glide: {naive_pairs:.1f} pairs")
print(f"lattice positions averaged: {n_shifts}")
for k, state in enumerate(["Frank", "perfect", "glided"]):
    print(f"mean count, {state}: Si {mean_counts[0, k]:.2f}, "
          f"C {mean_counts[1, k]:.2f} sites")
print(f"standard error of Si means, largest: {standard_error[0].max():.2f} sites")
print(f"spread of Si count, perfect loop: {spread[0, 1]:.2f} sites")
print(f"largest count change in glide: "
      f"{np.abs(counts[:, :, 1] - counts[:, :, 2]).max()} sites")
print(f"loop density (rough): {loop_density_cm2:.1e} cm^-2")
print(f"stored pairs per area: {stored_cm2:.3e} cm^-2")
print(f"implanted dose (rough): {dose_cm2:.1e} cm^-2")
print(f"stored pairs per implanted ion: {stored_cm2 / dose_cm2:.3f}")
print("NEGLECTED EFFECTS")
print(f"equal-area radius after glide: {radius_equal:.3f} nm")
print(f"line shifted by |b|/2 changes N by: {core_pairs:.0f} pairs")
print(f"same, relative to N: {100 * core_pairs / n_pairs:.2f} %")
print(f"anneal and room temperature: {temperature:.0f}, {room_temperature:.0f} K")
print(f"linear thermal expansion (rough): {expansion:.1e} 1/K")
print(f"error from mixed temperatures: {100 * thermal_error:.2f} %")
print(f"shear modulus (rough): {shear_modulus / 1e9:.0f} GPa")
print(f"Poisson ratio (rough): {poisson:.2f}")
print(f"self-diffusion, slower species (assumed, uncertain by two decades): {diffusion_cm2_s:.1e} cm2/s")
print(f"line energy released per lost pair (softened scalar kernel): {energy_per_pair_eV:.3f} eV")
print(f"thermal energy kT: {thermal_energy_eV:.4f} eV")
print(f"estimated loss by climb (isolated loop, interstitial-carried, other species much faster): {emission_rate:.2f} pairs/s")
print(f"time to lose 1% of pairs: {time_one_percent:.1f} s")
print(f"glide distance: {glide_distance:.0f} nm")
print(f"lowest glide speed for 1% conservation: {lowest_speed:.2f} nm/s")
print("all tests passed")
```

Output:

```
GENERAL TESTS
b.A/|b| of non-planar loop, line integral: 244.904452 nm2
same, flux through surface 1: 244.904452 nm2
same, flux through surface 2: 244.904452 nm2
periods on a threading row: 1.00000
periods on an outside row: 0.00000
non-rigid glide, relative change of b.A: -8.9e-16
non-rigid glide, relative change of |A|: 0.2223
climb rate of b.A/|b|, difference: 548.4240 nm2 per unit time
climb rate of b.A/|b|, integral: 548.4240 nm2 per unit time
LOOP IN 3C-SiC
lattice constant (rough): 0.436 nm
loop radius on (111): 10.0 nm
volume per Si-C pair: 0.020720 nm3
|b| of Frank loop: 0.2517 nm
|b| of perfect loop: 0.3083 nm
cosine of angle between b and (111) normal: 0.8165
area before glide: 314.16 nm2
area after glide: 256.51 nm2
stored volume |b.A|: 79.082 nm3
N of Frank loop: 3816.6 pairs
N of perfect loop before glide: 3816.6 pairs
N of perfect loop after glide: 3816.6 pairs
wrong value |b||A|/Omega before glide: 4674.4 pairs
lattice positions averaged: 200
mean count, Frank: Si 3817.07, C 3816.65 sites
mean count, perfect: Si 3816.67, C 3816.43 sites
mean count, glided: Si 3816.67, C 3816.43 sites
standard error of Si means, largest: 0.35 sites
spread of Si count, perfect loop: 4.97 sites
largest count change in glide: 0 sites
loop density (rough): 3.0e+10 cm^-2
stored pairs per area: 1.145e+14 cm^-2
implanted dose (rough): 1.0e+15 cm^-2
stored pairs per implanted ion: 0.114
NEGLECTED EFFECTS
equal-area radius after glide: 9.036 nm
line shifted by |b|/2 changes N by: 131 pairs
same, relative to N: 3.44 %
anneal and room temperature: 1873, 300 K
linear thermal expansion (rough): 5.0e-06 1/K
error from mixed temperatures: 1.58 %
shear modulus (rough): 190 GPa
Poisson ratio (rough): 0.20
self-diffusion, slower species (assumed, uncertain by two decades): 1.0e-18 cm2/s
line energy released per lost pair (softened scalar kernel): 0.372 eV
thermal energy kT: 0.1614 eV
estimated loss by climb (isolated loop, interstitial-carried, other species much faster): 2.84 pairs/s
time to lose 1% of pairs: 13.4 s
glide distance: 50 nm
lowest glide speed for 1% conservation: 3.72 nm/s
all tests passed
```
